# Gaussian-process weights for atomic energies from total energies and forces

## The trouble with dividing a total energy

Let one simulation cell hold two atoms in environments $a$ and $b$, with total energy $E_1$. A second cell holds two atoms, both in environment $a$, with total energy $E_2$. To train a model of atomic energies one might give each atom an equal share of its cell's total. Environment $a$ then gets the label $E_1/2$ from the first cell and $E_2/2$ from the second. Unless $E_1=E_2$, these contradict each other, although the data do not: $\varepsilon_a=E_2/2$ and $\varepsilon_b=E_1-E_2/2$ fit both totals.

Forces make the difficulty worse. Moving one atom changes the environments of its neighbours too, so the force on an atom is not the derivative of its own atomic energy alone. The regression must therefore use sums and derivatives as its data, with no invented atomic labels.

## One cell, two atoms, one energy

Let $\varepsilon_1$ and $\varepsilon_2$ be Gaussian variables of zero mean, variance $s^2$ and covariance $\rho s^2$, with $|\rho|<1$. The observation is $E=\varepsilon_1+\varepsilon_2+\eta$, where the noise $\eta$ is independent with variance $\sigma_E^2$. Then

$$\operatorname{cov}(\varepsilon_1,E)=s^2(1+\rho),\qquad \operatorname{var}E=2s^2(1+\rho)+\sigma_E^2 .$$

The combination $u=\varepsilon_1-AE$ is uncorrelated with $E$ if $A=\operatorname{cov}(\varepsilon_1,E)/\operatorname{var}E$. Jointly Gaussian variables that are uncorrelated are independent, so learning $E$ leaves $u$ with zero mean and its original variance. Hence

$$\bar\varepsilon_1=\frac{s^2(1+\rho)}{2s^2(1+\rho)+\sigma_E^2}\,E,\qquad
\operatorname{var}(\varepsilon_1|E)=s^2-\frac{s^4(1+\rho)^2}{2s^2(1+\rho)+\sigma_E^2}.$$

For $\sigma_E\to0$ the mean is $E/2$, but the variance is $s^2(1-\rho)/2$, not zero. The total is known and its division is not: $\varepsilon_1-\varepsilon_2$ has zero covariance with $E$ and keeps its prior variance $2s^2(1-\rho)$. As $\rho\to1$ the environments become alike and this uncertainty vanishes. The equal split came from the symmetric prior, not from the datum.

## Any number of cells, with forces

Each atom $i$ has a descriptor $q_i$ with components $q_{ia}$, $a=1,\dots,D$, which depends smoothly on the positions of nearby atoms. Assume that, after a constant energy per atom is subtracted, the total is $E=\sum_i\varepsilon(q_i)$. This is an assumption of locality. Let $\varepsilon$ have a Gaussian-process prior of zero mean and covariance $k(q,q')$.

A force component belongs to one coordinate $x_c$. The chain rule gives

$$F_c=-\frac{\partial E}{\partial x_c}=-\sum_i\sum_a J_{ia,c}\,\partial_a\varepsilon(q_i),\qquad J_{ia,c}=\frac{\partial q_{ia}}{\partial x_c}.$$

The sum runs over every atom whose environment contains the moved atom. As a check, shift all atoms together: descriptors built from relative positions do not change, so $\sum_cJ_{ia,c}=0$ over the $x$ coordinates, and the $x$ forces add to zero.

Energies and forces are both linear in $\varepsilon$. Collect the values $\varepsilon(q_i)$ and gradients $\partial_a\varepsilon(q_i)$ at all $N$ training environments in a vector $e$ of length $N(1+D)$. Then

$$y=L^{T}e+\eta,\qquad \operatorname{cov}(\eta)=\Sigma .$$

Each column of $L$ belongs to one datum. An energy column has ones on the values of that cell's atoms; a force column has $-J_{ia,c}$ on their gradients. All other entries vanish.

### The differentiated kernel

A derivative is a limit of differences, and covariance is linear in each argument. For a kernel with a continuous mixed second derivative this gives

$$\operatorname{cov}(\varepsilon(q),\partial_b\varepsilon(q'))=\partial'_bk,\qquad
\operatorname{cov}(\partial_a\varepsilon(q),\partial_b\varepsilon(q'))=\partial_a\partial'_bk,$$

where the prime marks a derivative with respect to $q'$. Take $k=s^2\exp(-|d|^2/2\ell^2)$ with $d=q-q'$. Since $\partial'_bd_b=-1$, the first derivative is $\partial'_bk=k\,d_b/\ell^2$. Next, $\partial_ak=-k\,d_a/\ell^2$ and $\partial_ad_b=\delta_{ab}$, so

$$\partial_a\partial'_bk=k\left(\frac{\delta_{ab}}{\ell^2}-\frac{d_ad_b}{\ell^4}\right).$$

At $q=q'$ a value and its gradient are uncorrelated, and each gradient component has variance $s^2/\ell^2$. A long $\ell$ thus means a prior belief in small slopes.

Let $K=\operatorname{cov}(e,e)$ be built from these blocks. The noise-free data have covariance $C=L^TKL$. For cells $A$ and $B$ its blocks are

$$\operatorname{cov}(E_A,E_B)=\sum_{i\in A}\sum_{j\in B}k(q_i,q_j),$$
$$\operatorname{cov}(E_A,F_c^B)=-\sum_{i\in A}\sum_{j\in B}\sum_b J_{jb,c}\,\partial'_bk(q_i,q_j),$$
$$\operatorname{cov}(F_c^A,F_{c'}^B)=\sum_{i\in A}\sum_{j\in B}\sum_{ab}J_{ia,c}J_{jb,c'}\,\partial_a\partial'_bk(q_i,q_j).$$

One force brings one minus sign; two forces bring two, which cancel.

### The weights

Let $k_e(q)=\operatorname{cov}(e,\varepsilon(q))$. Then $\operatorname{cov}(\varepsilon(q),y)=k_e(q)^TL$ and $\operatorname{cov}(y,y)=C+\Sigma$. As with two atoms, choose the row vector $A$ so that $\varepsilon(q)-Ay$ is uncorrelated with $y$:

$$k_e(q)^TL-A(C+\Sigma)=0 .$$

With $\Sigma$ positive definite the inverse exists, and the posterior mean $Ay$ is

$$\boxed{\bar\varepsilon(q)=k_e(q)^Tw,\qquad w=L\beta,\qquad \beta=(L^TKL+\Sigma)^{-1}y.}$$

The covariance of the remainder is the posterior covariance

$$k(q,q')-k_e(q)^TL(C+\Sigma)^{-1}L^Tk_e(q').$$

The opening example is a limit. Take the two energies alone, so that $e=(\varepsilon_a,\varepsilon_b)^T$ and

$$L^T=\begin{pmatrix}1&1\\2&0\end{pmatrix}.$$

With invertible $K$ and $\Sigma\to0$, $w=L(L^TKL)^{-1}y=K^{-1}(L^T)^{-1}y$. The predictions are $Kw=(L^T)^{-1}y=(E_2/2,\;E_1-E_2/2)^T$. The contradiction is gone, and here the kernel has dropped out.

### What the weights say

Written out, the mean is

$$\bar\varepsilon(q)=\sum_A\beta_{E_A}\sum_{j\in A}k(q,q_j)+\sum_j\sum_b v_{jb}\,\partial'_bk(q,q_j),\qquad v_{jb}=-\sum_cJ_{jb,c}\,\beta_{F_c},$$

where $c$ runs over the coordinates of the cell containing $j$. All atoms of a cell share one value weight, because their values entered the data through one sum. Forces distinguish the atoms through gradient kernels.

The coefficients also measure misfit. From $(C+\Sigma)\beta=y$ follows $\Sigma\beta=y-C\beta$, and $C\beta$ is the fitted data. For diagonal $\Sigma$, each coefficient is the residual divided by its noise variance.

Since the posterior mean of a linear quantity is that quantity evaluated on the mean function, the predicted force is $-\partial\bar E/\partial x_c$. The predicted force field is conservative.

## What the data determine

The posterior covariance of the noise-free data is $C-C(C+\Sigma)^{-1}C$. Using $I-C(C+\Sigma)^{-1}=\Sigma(C+\Sigma)^{-1}$ and then $C=(C+\Sigma)-\Sigma$,

$$C-C(C+\Sigma)^{-1}C=\Sigma(C+\Sigma)^{-1}C=\Sigma-\Sigma(C+\Sigma)^{-1}\Sigma .$$

The subtracted matrix is positive semidefinite, so no observed total or force has a posterior variance above its noise variance. Single atomic energies have no such bound.

A compound of fixed 1:1 composition, such as GeTe, shows an ambiguity that more data of the same kind cannot remove. Add $\delta$ to every Ge energy and $-\delta$ to every Te energy. With equal numbers of both in each cell, every total is unchanged, and constants do not affect forces. The prior alone selects $\delta$. Cells of other compositions would lift this ambiguity.

## Fewer kernel functions

The full method solves a system as large as the data set. A smaller model uses $M$ functions, each the covariance of $\varepsilon(q)$ with a chosen value or gradient, and coefficients $c$. Let $K_{MM}$ be the covariance of the chosen quantities, assumed invertible, and $K_{MD}=K_{DM}^T$ their covariance with the noise-free data. The model's values of the chosen quantities are $K_{MM}c$. The prior $c\sim N(0,K_{MM}^{-1})$ gives them covariance $K_{MM}K_{MM}^{-1}K_{MM}=K_{MM}$, as required.

The model's data are $K_{DM}c$. Twice the negative logarithm of the posterior density is, up to a constant,

$$(y-K_{DM}c)^T\Sigma^{-1}(y-K_{DM}c)+c^TK_{MM}c .$$

Setting its gradient to zero gives $-2K_{MD}\Sigma^{-1}(y-K_{DM}c)+2K_{MM}c=0$, hence

$$\boxed{c=(K_{MM}+K_{MD}\Sigma^{-1}K_{DM})^{-1}K_{MD}\Sigma^{-1}y .}$$

The matrix is positive definite, so the minimum is unique.

Now the limit in which the basis contains all of $e$: $K_{MM}=K$ and $K_{MD}=KL$. Multiplying the equation for $c$ by $K^{-1}$ leaves $(I+L\Sigma^{-1}L^TK)c=L\Sigma^{-1}y$. Insert the full weights $c=L(C+\Sigma)^{-1}y$ on the left:

$$L(C+\Sigma)^{-1}y+L\Sigma^{-1}C(C+\Sigma)^{-1}y=L\Sigma^{-1}(\Sigma+C)(C+\Sigma)^{-1}y=L\Sigma^{-1}y .$$

The two methods agree. For energy-only data the gradient rows of $L$ are empty, and value kernels at all training environments suffice. With forces, the full solution also contains gradient kernels, which a finite set of value kernels does not in general reproduce.

## A germanium-like cell

The formulas contain no unit-dependent constants and hold unchanged in atomic units; the numbers below use eV and Å. The periodic cell has eight atoms in the diamond structure with lattice constant 5.66 Å. The reference energy is a classical model. Each pair contributes $V(r)=2.0\,[e^{-2z}-2e^{-z}]$ eV, with $z=1.5\,(r-2.45)$ and $r$ in Å, multiplied by $1-10x^3+15x^4-6x^5$ for $x=r-2.8$ between 0 and 1, and by zero beyond. Each pair of neighbours $j,k$ of an atom adds $20\,g_jg_k(\cos\theta+1/3)^2$ eV, where $g=\cos^2(\pi r/2R)$ inside $R=3.8$ Å and zero outside.

Five descriptors are used. Three are neighbour sums of Gaussians of width 0.3 Å centred at 2.1, 2.45 and 2.8 Å, tapered by $g$ with $R=4.3$ Å. Two are sums over neighbour pairs of $g_jg_k(\cos\theta+1/3)^p$, $p=1,2$, with $R=4.0$ Å. They are linearly transformed to zero mean and unit covariance over the training environments. The kernel has $s=1$ eV and $\ell=5$. The noise settings are 0.008 eV per cell energy and 0.05 eV/Å per force component; the reference data carry no noise, so these act as fitting tolerances.

Twelve training cells have independent Gaussian displacements of 0.08 Å along each axis. They give $12\times(1+24)=300$ data and 96 environments. Their mean energy rise is 1.159 eV. Harmonic equipartition over $24-3=21$ coordinates assigns this a temperature $2(1.159\ \text{eV})/(21k_B)\approx1280$ K, though the displacements are not a thermal sample.

Ten new cells of the same kind have an rms force component of 1.69 eV/Å. With kernel settings and training cells held fixed, the rms errors are:

| Training data | Force (eV/Å) | Energy (eV/atom) |
|---|---|---|
| 12 energies | 0.75 | 0.0125 |
| 12 energies, 288 forces | 0.19 | 0.0025 |

Forces reduce the force error from 45% to 11% of the rms force. These percentages depend strongly on the random cells, and this draw is a favourable one. Over twenty draws of training and test cells, this one included, the force error was 25–98% without forces (median 53%) and 11–144% with them (median 28%); the tabulated draw was the best with forces, and in six draws adding forces made the test force error worse. With forces the energy error ranged from 0.0025 to 0.052 eV/atom (median 0.007). Twelve small cells with fixed kernel settings do not guarantee the gain. In atomic units the errors in the last row of the table are $3.7\times10^{-3}$ hartree/bohr and $9.2\times10^{-5}$ hartree/atom. The force error is still nearly four times the assumed tolerance. More data help, but unevenly: three sets of 24 extra training cells gave 0.12, 0.16 and 0.20 eV/Å on the same test cells, and a training set of 60 cells gave about 0.13 eV/Å. The kernel length, which was not optimised, matters as much: with the original 12 cells, $\ell=8$ gives 0.13 eV/Å and $\ell=3$ gives 0.77 eV/Å. Incomplete descriptors may contribute too; this calculation does not test that.

In the first training cell the shared value weight is $-203$ eV$^{-1}$. Its energy residual is therefore $-203\times0.008^2=-0.013$ eV for the cell. In the first test cell the predicted atomic energies range from $-0.24$ to $0.45$ eV. They add to 0.973 eV, against a reference total of 0.984 eV.

The uncertainties show what each kind of datum fixes. With energies alone, the rms posterior uncertainty in the training cells is 0.0080 eV for a total and 0.17 eV for one atom. Eight independent errors of that size would give $\sqrt8\times0.17\approx0.5$ eV for the total, so the atomic errors must nearly cancel in the sum: their covariances are negative on average. Forces lower the atomic figure to 0.011 eV and the total to 0.0054 eV.

These figures are conditional on the prior and the noise settings. In the test cells the predicted atomic energies differ by 0.32 eV rms from the reference's own split, which gives half of each pair energy to each atom and each angular energy to the central atom. The atomic uncertainty, only 0.014 eV rms in these test cells, is thus no measure of distance from another convention. It assumes that the data are sums and derivatives of one function drawn from the prior, plus the stated noise; it does not test that assumption. Nor does it bound the dependence on the training set: refitting on three other sets of twelve cells moved these atomic energies by 0.015 to 0.066 eV rms.

For two training cells with forces, value kernels at all 16 environments change a predicted force component in the first test cell by up to 0.89 eV/Å from the full result. Adding the gradient kernels removes the difference to rounding error. For all twelve cells, 10, 30 and 60 value kernels give force errors of 0.68, 0.42 and 0.23 eV/Å. Closeness to the full method is not the same as accuracy, however: in two other draws 60 value kernels gave 0.22 and 0.23 eV/Å, where the full method gave 0.37 and 0.31 eV/Å, and the reduced basis had the smaller force error in 13 of 20 draws. Each new basis environment was the one farthest in descriptor space from those already chosen.

## Beside a real memory material

The lattice constant and bond length are close to those of crystalline germanium; the energy parameters are rough. Phase-change memory cells can use alloys such as Ge–Sb–Te, which are melted and quenched, so a training set of one element near its crystal sites represents neither their composition nor their disorder. Ten cells displaced by 0.20 Å per axis, a crude stand-in for disorder and not a glass, have an rms force of 4.9 eV/Å. The force error there is 6.0 eV/Å, worse than predicting zero force. The energy error is 0.85 eV/atom against a predicted uncertainty of 0.33 eV/atom, so the posterior warns of the failure but understates it. Two other omissions are smaller. A rough dispersion coefficient of 350 hartree bohr$^6$, applied to pairs beyond 4.3 Å, gives rms forces of 0.010 eV/Å in four test cells; counting the second neighbours near 4.0 Å as well raises this to 0.044 eV/Å, with an energy variation of 0.004 eV/atom between cells. For nuclear motion, moving one atom (with its periodic images) meets a stiffness of 16.3 eV/Å$^2$; with a mass of 72.6 u this gives $\hbar\omega=0.031$ eV. At 900 K, roughly where such alloys melt, $k_BT=0.078$ eV, and the leading quantum correction to the energy of three classical oscillators is $3(\hbar\omega)^2/(12k_BT)\approx0.003$ eV/atom. That is comparable with the regression's energy error, but it belongs to the treatment of nuclear motion, not to the fitted potential.
